# Singlet–Doublet Splitting of M-Valley Donor States in 4H-SiC

## Result

A shallow donor in 4H-SiC has one orbital ground state in each of three equivalent conduction-band valleys. If these states are orthonormal, have common energy $E_0$, and are coupled pairwise by the same real matrix element $v$, the levels are

$$E_{\rm s}=E_0+2v\quad\text{(once)},\qquad E_{\rm d}=E_0-v\quad\text{(twice)},$$

so that

$$E_{\rm s}-E_{\rm d}=3v,\qquad |E_{\rm s}-E_{\rm d}|=3|v|.$$

The singlet lies lowest for $v<0$ and the doublet for $v>0$. Spin doubles each count: two states and four states.

The assumptions are one electron on one donor, a site with a threefold axis, and no strain, magnetic field or spin-orbit coupling. All other states are left out at first and estimated later. Gaussian units are used in the algebra, $m$ is the free-electron mass, and energies in the example are measured from the conduction-band edge.

## Why there are three valleys

Let $\mathbf b_1$ and $\mathbf b_2$ be in-plane reciprocal lattice vectors of equal length at $120^\circ$. The minima lie at

$$\mathbf M_1=\tfrac12\mathbf b_1,\qquad \mathbf M_2=\tfrac12\mathbf b_2,\qquad \mathbf M_3=-\tfrac12(\mathbf b_1+\mathbf b_2),$$

and at the negatives of these vectors. But $\mathbf M_i-(-\mathbf M_i)=2\mathbf M_i$ is a reciprocal lattice vector, so $\mathbf M_i$ and $-\mathbf M_i$ label the same Bloch states. Six points on the zone boundary give three valleys.

This depends on the minimum being at M. If it moved off M to a general point on the line M–L, then $\mathbf k$ and $-\mathbf k$ would be inequivalent, there would be six valleys, and the $3\times3$ problem below would not apply.

## Why there is one coupling, and why it is real

Surround each $\mathbf M_i$ by a region of $\mathbf k$ space. Choose the three regions disjoint, each unchanged by $\mathbf k\to-\mathbf k$ up to reciprocal lattice vectors, and carried into one another by a $120^\circ$ rotation. Let $\phi_i$ be the lowest state of the donor Hamiltonian $H$ restricted to conduction-band Bloch states of region $i$. States from disjoint regions are orthogonal.

**Reality.** Without spin and magnetic field, $H$ is real in the position representation. Complex conjugation turns a Bloch state at $\mathbf k$ into one at $-\mathbf k$, which is in the same region. If $\phi_1$ is a nondegenerate ground state of its region, $\phi_1^*$ is a ground state too and can differ from $\phi_1$ by a phase only. Absorbing half that phase makes $\phi_1$ real.

**Rotation.** Let $R$ be the $120^\circ$ rotation about the axis through the donor. It carries $\mathbf M_1\to\mathbf M_2\to\mathbf M_3\to\mathbf M_1$, and it commutes with $H$. Define

$$\phi_2=R\phi_1,\qquad \phi_3=R\phi_2 .$$

A full turn of a spinless function is the identity, $R^3=1$, hence $R\phi_3=\phi_1$. Since $R$ is a real operation, all three functions are real.

Now write $H_{ij}=\langle\phi_i|H|\phi_j\rangle$. Because $R$ is unitary and commutes with $H$,

$$H_{12}=\langle R\phi_1|H|R\phi_2\rangle=H_{23},\qquad
H_{23}=\langle R\phi_2|H|R\phi_3\rangle=H_{31}.$$

The same step gives $H_{11}=H_{22}=H_{33}\equiv E_0$. The three couplings are therefore one number $v$, and it is real because the functions are. Hermiticity then gives $H_{21}=H_{32}=H_{13}=v$.

No mirror plane has been used. A mirror helps to name the singlet. If the singlet has a nonzero amplitude at the donor nucleus, no operation of the site can change its sign, so it is the fully symmetric $A_1$ state.

## Diagonalization

The matrix is

$$H=\begin{pmatrix}E_0&v&v\\v&E_0&v\\v&v&E_0\end{pmatrix}=(E_0-v)I+vJ,$$

where every element of $J$ is 1. Each element of $J^2$ is a sum of three ones, so $J^2=3J$. An eigenvalue $\lambda$ of $J$ obeys $\lambda^2=3\lambda$, that is $\lambda=0$ or $3$. The trace of $J$ is 3, so the value 3 occurs once and 0 twice. Hence

$$E_{\rm s}=E_0-v+3v=E_0+2v,\qquad E_{\rm d}=E_0-v .$$

The singlet is

$$\psi_{\rm s}=\frac{\phi_1+\phi_2+\phi_3}{\sqrt3}.$$

The doublet contains every combination $\sum_i c_i\phi_i$ with $\sum_i c_i=0$, for example

$$\frac{2\phi_1-\phi_2-\phi_3}{\sqrt6},\qquad \frac{\phi_2-\phi_3}{\sqrt2}.$$

The factor three has a simple reading. In the singlet each valley receives the coupling from two others in phase, which gives $2v$. In the doublet $c_2+c_3=-c_1$, so the same two couplings add up to $-v$. The mean of the three levels is $[E_0+2v+2(E_0-v)]/3=E_0$. For $v\to0$ the threefold degeneracy returns.

## What the sign and the phase mean

Changing the sign of one basis function reverses two of the couplings. The product $H_{12}H_{23}H_{31}=v^3$ does not change, since each function enters it twice. Its sign, and so the order of the levels, is physical.

Suppose next that the couplings have equal modulus $|v|$ but are complex, and let $\Phi$ be the phase of $H_{12}H_{23}H_{31}$. Rephasing the three functions can share $\Phi$ equally, so that each coupling becomes $|v|e^{i\Phi/3}$. The vectors $(1,\omega^n,\omega^{2n})/\sqrt3$ with $\omega=e^{2\pi i/3}$ and $n=0,1,2$ are then eigenvectors, with

$$E_n=E_0+|v|\left(e^{i\Phi/3}\omega^n+e^{-i\Phi/3}\omega^{-n}\right)
=E_0+2|v|\cos\frac{\Phi+2\pi n}{3}.$$

With $x=E-E_0$ the characteristic equation is $x^3-3|v|^2x-2|v|^3\cos\Phi=0$. Its discriminant is

$$4(3|v|^2)^3-27(2|v|^3\cos\Phi)^2=108\,|v|^6\sin^2\Phi .$$

Two levels coincide when this vanishes, so for $v\neq0$ the doublet requires $\Phi=0$ or $\pi$, a real product. Equal magnitudes alone are not enough.

## Valley states that overlap

One may instead write $\phi_i$ as a smooth envelope times the Bloch function at $\mathbf M_i$. Such products can have a small overlap $s=\langle\phi_i|\phi_j\rangle$, equal and real for all pairs by the same symmetry argument. The problem is then $Hc=ESc$ with $S=(1-s)I+sJ$. Both matrices are combinations of $I$ and $J$, so the eigenvectors are unchanged and

$$E_{\rm s}=\frac{E_0+2v}{1+2s},\qquad E_{\rm d}=\frac{E_0-v}{1-s}.$$

Subtracting,

$$E_{\rm s}-E_{\rm d}=\frac{(E_0+2v)(1-s)-(E_0-v)(1+2s)}{(1+2s)(1-s)}
=\frac{3(v-E_0s)}{(1+2s)(1-s)} .$$

In the numerator the terms $\pm E_0$ and $\mp2vs$ cancel. The coupling in the main result is thus the one between orthonormalised states. A raw matrix element depends on the zero of energy through $E_0s$.

## Where the coupling comes from: a contact model

Neighbouring valleys are far apart in $\mathbf k$ space, so a potential that couples them must vary within about a lattice constant. The natural source is the central cell. Represent it by $w\,\delta(\mathbf r)$ at the donor, used here only within a finite set of states. Since $R$ leaves the donor site fixed, $\phi_1(0)=\phi_2(0)=\phi_3(0)\equiv\phi(0)$, and every matrix element is the same:

$$\langle\phi_i|w\,\delta(\mathbf r)|\phi_j\rangle=w\,\phi(0)^2=v .$$

This includes the diagonal. If $-E_{\rm em}$ is the effective-mass energy without the central cell, and the rest of the donor potential is taken to couple no valleys (an assumption sized in the worked example), then

$$H=-E_{\rm em}I+vJ,\qquad E_0=-E_{\rm em}+v,$$

$$E_{\rm s}=-E_{\rm em}+3v,\qquad E_{\rm d}=-E_{\rm em}.$$

In this model the doublet does not move, because its amplitude at the donor is $\phi(0)\sum_ic_i=0$. An attractive central cell ($w<0$) then lowers the singlet by the whole splitting.

## The effective-mass energy

Each valley has a heavy mass $m_l$ along M–Γ and, in this model, one lighter mass $m_t$ across it, both in units of $m$. With $x$ along M–Γ take the trial envelope

$$F=e^{-\rho},\qquad \rho^2=\frac{x^2}{a^2}+\frac{y^2+z^2}{b^2}.$$

In scaled coordinates $\int F^2d^3r=ab^2\int e^{-2\rho}d^3\rho=\pi ab^2$. Since $\partial_xF=-xF/(a^2\rho)$ and the angular average of $(x/a)^2/\rho^2$ is $1/3$, the normalised mean of $|\partial_xF|^2$ is $1/(3a^2)$. The other two directions give $1/(3b^2)$ each. The kinetic energy is therefore

$$T=\frac{\hbar^2}{6m}\left(\frac1{m_la^2}+\frac2{m_tb^2}\right).$$

For the Coulomb term put $r=\rho\sqrt{a^2\mu^2+b^2(1-\mu^2)}$, with $\mu$ the cosine of the scaled polar angle. The radial integral is $\int_0^\infty\rho e^{-2\rho}d\rho=\frac14$, and the angular one is $4\pi\int_0^1d\mu$. With the factor $1/\pi$ from the norm,

$$\left\langle\frac1r\right\rangle=\int_0^1\frac{d\mu}{\sqrt{b^2-(b^2-a^2)\mu^2}}
=\frac{\arcsin\sqrt{1-a^2/b^2}}{\sqrt{b^2-a^2}}\qquad(a<b).$$

The energy to minimise is $T-(e^2/\epsilon)\langle1/r\rangle$. Its minimum is $-E_{\rm em}$ in this approximation. Being variational, it cannot overestimate the binding of the model Hamiltonian.

## A test on a lattice

The symmetry argument can be tested where no valley states are assumed in the levels. Take a triangular lattice with first-neighbour hopping $t$ and second-neighbour hopping $0.45t$, both of positive sign. Its band has three minima, at the M points, with a mass ratio of 1.85 between the directions along and across M–Γ. On a periodic $24\times24$ cell place a donor with three parts: a soft well $-1.5t/\sqrt{r^2+1.5^2}$ ($r$ in lattice constants), a term of $-0.05t$ on three second neighbours forming a triangle, and a central-cell term on the donor site. Full diagonalization gives, in units of $t$:

| central cell | singlet | doublet | singlet − doublet | $v$ |
|---|---|---|---|---|
| $-0.2$ | $-3.3839$ | $-3.3403$ | $-0.0436$ | $-0.01453$ |
| $+0.2$ | $-3.3158$ | $-3.3403$ | $+0.0245$ | $+0.00818$ |

Here $v$ is the coupling between valley states built separately from the plane waves nearest each M point, then projected on the three levels and orthonormalised. The three couplings came out equal. That $3v$ then equals the gap is an identity of the projection, true for any real triad $\phi,R\phi,R^2\phi$; the test lies in the exact doublet and in the unprojected couplings below. The order of levels is opposite for these two central-cell terms, while the doublet stays in place and has no amplitude on the donor site, as the contact model says.

Without the projection, the direct matrix elements are $-0.0128$ and $+0.0083$. They differ from $v$ by about 12% and 1%, which measures what a calculation confined to three unprojected valley states misses here. The last digits depend on the cell: on a $32\times32$ cell the gaps are $-0.0436$ and $+0.0246$, the second singlet is $-3.3156$, and the 12% becomes 11%.

Two changes, both made at central cell $-0.2$, break the assumptions one at a time. Deepening one of the three triangle sites to $-0.15t$ removes the threefold axis and splits the doublet by $0.0073t$. Keeping the axis but adding imaginary bonds of strength $0.1t$ around three first neighbours breaks time reversal and splits it by $0.056t$.

## Worked example

Take rough values for a shallow donor in 4H-SiC: $m_l=0.6$, $m_t=0.3$, $\epsilon=10$. Minimising the energy gives $a=1.200$ nm, $b=1.535$ nm and $E_{\rm em}=50.7$ meV. The envelope is shorter along the heavy direction. The variational value is 50.66 meV; the converged binding of the same Hamiltonian is 50.67 meV.

The coupling is chosen, not calculated: $v=-2.5$ meV. In the contact model

$$E_{\rm d}=-50.66\ \text{meV},\qquad E_{\rm s}=-50.66+3(-2.5)=-58.16\ \text{meV},$$

and the splitting is $3\times2.5=7.5$ meV, or $60.5\ \text{cm}^{-1}$.

### What the three-state model neglects

**Higher states.** Let three further states, one per valley, lie $D$ above the first three and have a contact amplitude $\eta$ times that of the first three. The perturbation is $v\,uu^{T}$ with $u=(1,1,1,\eta,\eta,\eta)$. For a level a distance $g$ below the doublet, the eigenvalue condition $1=v\sum_iu_i^2/(E-\varepsilon_i)$, with $\varepsilon_i$ the unperturbed energies, becomes

$$1=3|v|\left(\frac1g+\frac{\eta^2}{g+D}\right)\quad\Longrightarrow\quad
g=3|v|\left(1+\frac{\eta^2g}{g+D}\right).$$

A second conduction band at M, roughly 120 meV higher, with $\eta=1$ gives $g=7.97$ meV, an increase of 6%. The 2s envelope, with hydrogen-like values $D=\frac34E_{\rm em}=38$ meV and $\eta^2=\frac18$, gives 7.66 meV, an increase of 2%. Continuum envelopes matter more. At the same contact strength, including envelopes up to 0.2 eV above the band edge gives a splitting of roughly 9 meV, and up to 1 eV roughly 10 meV. The value keeps growing with the cutoff, so $v$ is best read as an effective coupling within the three states, fixed by the splitting itself.

**Overlap.** Modulo reciprocal lattice vectors, two valleys are separated by $q=2\pi/(\sqrt3\,a_{\rm lat})=11.7\ \text{nm}^{-1}$ for $a_{\rm lat}=0.31$ nm. An isotropic envelope of mean radius $R_0=(ab^2)^{1/3}=1.41$ nm, with the Bloch factor set to one, gives $s\approx[1+(qR_0/2)^2]^{-2}=2.1\times10^{-4}$. If $-2.5$ meV were the raw matrix element, the splitting would be 7.47 meV instead of 7.50 meV.

**Coulomb coupling.** The potential $-e^2/\epsilon r$ is itself sharp at the origin and couples valleys. Its Fourier component at $q$ is $-4\pi e^2/(\epsilon q^2)$. Multiplied by the envelope density at the donor, $1/(\pi ab^2)$, and with the Bloch factor again set to one, it gives

$$v_{\rm C}\approx-\frac{4e^2}{\epsilon q^2ab^2}\approx-1.5\ \text{meV}.$$

This is a rough figure, about $-1.1$ to $-1.2$ meV if the envelopes are confined to disjoint regions of $\mathbf k$ space, but it is not small beside $v$. Its size and even its sign depend on the Bloch factor: real standing waves $\cos\mathbf M_i\cdot\mathbf r$ give about $-2.0$ meV and $\sin\mathbf M_i\cdot\mathbf r$ about $+1.0$ meV. If $v=-2.5$ meV is read as the total coupling, the splitting stays at 7.5 meV. The Coulomb part brings no equal diagonal shift, however, so both levels move by $-v_{\rm C}$ from where the contact model puts them, about 1 to 1.5 meV upward with the Bloch factor set to one.

**Strain.** Let strain shift valley 1 by $\delta$ relative to the other two. The doublet state $(2,-1,-1)/\sqrt6$ has weight $\frac23$ in that valley and $(0,1,-1)/\sqrt2$ has none, so the doublet splits by $\frac23\delta$ to first order. A strain of $10^{-4}$ and a deformation potential of about 10 eV give $\delta=1$ meV. The first-order split is 0.67 meV. Diagonalization gives 0.695 meV, or 0.636 meV if the valley is shifted down instead of up. The value depends on the strain tensor. Strain that keeps the threefold axis (hydrostatic, along $c$, or equal in both in-plane directions) gives no split. With valley shifts $\Xi\,\hat{\mathbf n}_i\cdot\varepsilon\cdot\hat{\mathbf n}_i$, $\hat{\mathbf n}_i$ along $\mathbf M_i$ and $\Xi=10$ eV, an in-plane uniaxial strain of $10^{-4}$ gives about 0.5 meV and an in-plane shear $\varepsilon_{xx}=-\varepsilon_{yy}=10^{-4}$ about 1.1 meV.

### Consequence for ionisation

The upper doublet is thermally populated. Relative to the singlet, the six spin-orbital states count as

$$g_{\rm D}=2\left(1+2e^{-3|v|/k_{\rm B}T}\right).$$

At 300 K, $k_{\rm B}T=25.85$ meV and $g_{\rm D}=4.99$: of the neutral donors in these six states, about 60% are in the doublet. At 77 K, $g_{\rm D}=3.29$ and the share is 39%. Higher bound states are left out of this count.

For chemical potential $\zeta$, the ratio of neutral to ionised donors is $g_{\rm D}e^{(\zeta-E_{\rm s})/k_{\rm B}T}$, and the electron density is $n=N_ce^{\zeta/k_{\rm B}T}$. For three valleys and two spin directions $N_c=6\,(m_{\rm d}k_{\rm B}T/2\pi\hbar^2)^{3/2}$, with $m_{\rm d}=(m_lm_t^2)^{1/3}m$. Without compensation $n$ equals the ionised donor density. Eliminating $\zeta$,

$$\frac{n^2}{N_{\rm D}-n}=\frac{N_c}{g_{\rm D}}\,e^{-|E_{\rm s}|/k_{\rm B}T}.$$

For $N_{\rm D}=10^{17}\ \text{cm}^{-3}$ at 300 K, $N_c=1.75\times10^{19}\ \text{cm}^{-3}$ and the right side is $3.7\times10^{17}\ \text{cm}^{-3}$, so 82% of the donors are ionised. With the same binding energy but $g_{\rm D}=2$, the answer would be 91%. Within this count the neutral fraction doubles, from 9% to 18%. At 77 K the corresponding ionised fractions are 3.2% and 4.1%.

The 300 K figures have a limit. The $n=2$ states of the three valleys lie only 35 to 39 meV above the doublet. Counting them as neutral raises $g_{\rm D}$ to about 9 and lowers the ionised fraction from 82% to about 73%. The count does not settle there: unscreened $n=3$ states would add even more, taking $g_{\rm D}$ to about 16 and the ionised fraction to about 64%. Screening by the free electrons works the other way. In a rough isotropic Debye estimate, with a screening length of about 13 nm, it lowers the binding by about 10 meV, leaves the $n=3$ states barely bound or unbound, and gives about 86% ionised, or 79% with the $n=2$ states. The 300 K fraction at this density is thus uncertain by several points in either direction. At 77 K the excited states hardly matter.

## Beside the real material

The example lies in the regime of nitrogen on the hexagonal site of 4H-SiC, whose binding energy is roughly 60 meV and whose splitting is roughly 8 meV. The latter guided the choice of $v$, so the agreement is not a prediction. Nitrogen also occupies the cubic site, where it is about twice as deep and the splitting is several tens of meV. There $3|v|$ is no longer small compared with the distance to higher states, and the three-state coupling becomes an effective parameter. The ionised fractions above therefore describe one donor level, not nitrogen doping as a whole. At fixed contact strength the second band, with an assumed $\eta=1$, raises the splitting by about 6%, and continuum envelopes raise it by more, by an amount that depends on the cutoff. The Coulomb potential contributes to the coupling as well, which leaves the absolute levels uncertain by 1 to 2 meV in this model. A strain of $10^{-4}$ that breaks the threefold axis splits the doublet by roughly 0.5 to 1 meV; strain that keeps the axis does not split it. Compensation and spin-orbit splitting are not sized. The numerical output follows.

## Numbers as computed

```
LATTICE TEST (energies in units of the hopping t)
lattice size 24 x 24, second-neighbour hopping 0.45
mass ratio along/across M-Gamma: 1.848
central-cell term -0.2:
  singlet -3.383894, doublet -3.340294
  singlet minus doublet -0.043600
  coupling, orthonormalised valley states -0.014533
  coupling, first order -0.012796
  smallest valley-state weight in the three levels 0.9926
central-cell term +0.2:
  singlet -3.315752, doublet -3.340294
  singlet minus doublet +0.024541
  coupling, orthonormalised valley states +0.008180
  coupling, first order +0.008295
  smallest valley-state weight in the three levels 0.9989
doublet split, threefold symmetry broken: 0.007270
doublet split, time reversal broken: 0.055543
WORKED EXAMPLE
masses along/across M-Gamma: 0.6, 0.3 m; eps = 10.0
envelope radii a = 1.200 nm, b = 1.535 nm
effective-mass binding energy: 50.66 meV
coupling v = -2.5 meV
singlet level -58.16 meV, doublet level -50.66 meV
splitting 7.50 meV = 60.5 cm^-1
NEGLECTED EFFECTS
second band 120 meV higher: splitting 7.97 meV
2s envelope 38.0 meV higher: splitting 7.66 meV
lattice constant 0.31 nm, valley distance 11.70 nm^-1
mean radius 1.414 nm, valley overlap 2.08e-04
splitting with this overlap: 7.465 meV
strain 1e-04, deformation potential 10 eV
shift of one valley 1.00 meV, doublet split 0.695 meV
TEMPERATURE, donor density 1e+17 cm^-3
T = 77 K: kT = 6.64 meV, Nc = 2.27e+18 cm^-3
  doublet share of neutral donors 0.392, degeneracy 3.292
  ionised fraction 3.231e-02; with degeneracy 2: 4.126e-02
T = 300 K: kT = 25.85 meV, Nc = 1.75e+19 cm^-3
  doublet share of neutral donors 0.599, degeneracy 4.993
  ionised fraction 8.186e-01; with degeneracy 2: 9.102e-01
```
